Negative eigenvalues of the multicomponent diffusivity matrix and Sylvester's law of inertia

## I. The diffusivity matrix and the inertia theorem

**Definitions and conventions**

A crystalline mixture has n + 1 components, numbered 0, 1, …, n, with atomic fractions x_0, …, x_n, all positive, whose sum is one. Component 0 is eliminated:

x_0 = 1 − Σ_i x_i.

The indices i, j, m run from 1 to n, and k, l run from 0 to n. All atoms occupy equal volumes, temperature and pressure are uniform, and the composition varies along one direction z. A flux J is a number of atoms per area and time multiplied by the atomic volume, so it has the unit of a velocity, and conservation of atoms reads

∂x_i/∂t = −∂J_i/∂z.

The free energy per atom, g(x_1, …, x_n), is twice continuously differentiable. Its first derivatives are g_i = ∂g/∂x_i, and its Hessian is the real symmetric n × n matrix

H_ij = ∂²g/∂x_i∂x_j.

The inertia of a matrix with real eigenvalues is the triple (n₋, n₀, n₊) of the numbers of its negative, zero and positive eigenvalues, counted with multiplicity. A real symmetric matrix A is positive definite if vᵀAv > 0 for every real v ≠ 0. Energies are given in meV per atom, lengths in nm and diffusivities in nm²/s.

**From chemical potentials to D = MH**

With N_k atoms of component k and N atoms in all, the total free energy is G = N g(x), where x_j = N_j/N. Differentiating the fractions gives

∂x_j/∂N_k = (δ_jk − x_j)/N.

The chemical potential is therefore

μ_k = ∂G/∂N_k = g + Σ_j (δ_jk − x_j) g_j.

For k = 0 the Kronecker symbol vanishes, because j starts at 1. Subtraction then gives μ_i − μ_0 = g_i, so the derivatives g_i are differences of chemical potentials.

Now differentiate μ_k along z. The term ∂g/∂z equals Σ_j g_j ∂x_j/∂z, and the derivative of −x_j in the bracket contributes −Σ_j g_j ∂x_j/∂z. These cancel, which leaves

∂μ_k/∂z = Σ_j P_jk ∂g_j/∂z, with P_jk = δ_jk − x_j.

P has n rows and n + 1 columns. This relation contains the Gibbs–Duhem equation: Σ_k x_k P_jk = x_j − x_j = 0, hence Σ_k x_k ∂μ_k/∂z = 0.

Relative to the crystal lattice, linear response gives the fluxes

J_k^L = −Σ_l L_kl ∂μ_l/∂z.

Vacancies are taken to be dilute and everywhere in equilibrium, so that no gradient of their own chemical potential appears. The atomic fluxes need not add up to zero. Lattice planes are then created on one side and removed on the other, and the lattice moves. In the frame where the total atomic flux vanishes, the lattice has the velocity −Σ_k J_k^L, and the flux of component i is

J_i = J_i^L − x_i Σ_k J_k^L = Σ_k P_ik J_k^L.

Inserting the lattice fluxes and the gradients of μ, and writing J and ∂g for columns with n entries, we find

J = −P L Pᵀ ∂g/∂z = −M ∂g/∂z, M = P L Pᵀ.

The chain rule gives ∂g_j/∂z = Σ_m H_jm ∂x_m/∂z. Hence

J = −D ∂x/∂z, D = MH.

For a small deviation u(z, t) from a uniform composition, terms of second order in u are dropped. M and H then take their values in the uniform state, and

∂u/∂t = D ∂²u/∂z².

M carries the kinetics and H the thermodynamics. Their product is in general not symmetric, so it is not evident from its form that its eigenvalues are real.

**Lemma 1: positivity of the mobility**

If L is real, symmetric and positive definite, then so is M.

Proof. Symmetry follows from Mᵀ = P Lᵀ Pᵀ = M. For a real column v with n entries, set w = Pᵀv. Then

vᵀMv = wᵀLw ≥ 0,

with equality only for w = 0. The entries of w are

w_0 = −Σ_j x_j v_j, w_i = v_i − Σ_j x_j v_j.

If w = 0, the first equation says that the sum is zero, and the second then gives v_i = 0 for every i. Thus vᵀMv > 0 for v ≠ 0. ∎

The symmetry of L is Onsager's reciprocal relation, which holds for a system at rest without a magnetic field. The second law requires that the dissipation (∂g/∂z)ᵀM(∂g/∂z) is not negative. Strict positivity says more: every nonzero set of gradients ∂g_i/∂z drives some flux.

The simplest model of L is diagonal. An atom of component k drifts under the force −∂μ_k/∂z with the velocity given by the Einstein relation, −(D*_k/kT) ∂μ_k/∂z, where D*_k is its tracer diffusivity. Multiplication by x_k gives

L_kk = x_k D*_k/kT, L_kl = 0 for k ≠ l.

In this model M remains positive definite even if one component, say a, is immobile. Equality in vᵀMv ≥ 0 then requires w_k = 0 for k ≠ a. The identity Σ_k x_k P_jk = 0 gives Σ_k x_k w_k = 0, so x_a w_a = 0 and w_a vanishes as well. The argument above again gives v = 0.

With two immobile components a and b it fails. Choose w_a = 1/x_a, w_b = −1/x_b and all other w_k = 0, which satisfies Σ_k x_k w_k = 0. The column v_i = w_i − w_0 satisfies Σ_j x_j v_j = Σ_k x_k w_k − w_0 = −w_0, and so Pᵀv = w. This v is not zero, yet vᵀMv = 0. Both statements rest on vacancy equilibrium, since an immobile component changes its local fraction only by being carried with the moving lattice. Where lattice planes cannot be created or removed, a single immobile component already makes the mobility singular, as Part II shows.

**Theorem**

Let H be a real symmetric n × n matrix and let M be a real, symmetric, positive-definite n × n matrix. Then D = MH has n linearly independent real eigenvectors with real eigenvalues, and D and H have the same inertia. In particular, D has exactly as many negative eigenvalues as H.

The proof uses two further lemmas. The first replaces the counting of eigenvalues by the size of a subspace; the second is Sylvester's law.

**Lemma 2: negative subspaces**

For a real symmetric matrix A, n₋(A) is the largest dimension of a subspace on which yᵀAy < 0 for every y ≠ 0.

Proof. A has an orthonormal basis of eigenvectors e_a with eigenvalues α_a. For y = Σ_a c_a e_a,

yᵀAy = Σ_a α_a c_a².

On the span of the eigenvectors with α_a < 0 this is negative for y ≠ 0, so a subspace of dimension n₋(A) exists. Suppose that a negative subspace W had a larger dimension. The eigenvectors with α_a ≥ 0 span a space V of dimension n − n₋(A). The dimensions of W and V then add up to more than n, so the two spaces share a vector y ≠ 0. Membership in W requires yᵀAy < 0, while membership in V requires yᵀAy ≥ 0, which is a contradiction. ∎

**Lemma 3: Sylvester's law of inertia**

If A is real and symmetric and C is real and invertible, then CᵀAC has the same inertia as A.

Proof. For every y,

yᵀ(CᵀAC)y = (Cy)ᵀA(Cy).

If W is a negative subspace for CᵀAC, its image CW is a negative subspace for A, and it has the same dimension because C is invertible. Conversely, C⁻¹ carries each negative subspace for A into one for CᵀAC. The largest dimensions therefore agree, and Lemma 2 gives n₋(CᵀAC) = n₋(A). The same argument for −A gives equal numbers of positive eigenvalues. The three counts add up to n for both matrices, so the numbers of zero eigenvalues agree too. ∎

**Proof of the theorem**

Diagonalize the mobility as M = QΛQᵀ, with Q orthogonal and Λ diagonal with positive entries. Its square root

S = QΛ^{1/2}Qᵀ

is symmetric and invertible, and S² = M. Define the symmetric matrix

K = S H S.

It is related to D by a similarity transformation:

S K S⁻¹ = S (S H S) S⁻¹ = S² H = MH = D.

Hence D and K have the same eigenvalues with the same multiplicities. Those of K are real because K is symmetric.

Since Sᵀ = S, the same matrix can be written K = SᵀHS. This is a congruence of the kind treated in Lemma 3, so K and H have the same inertia. Combining the two relations, D and H have the same inertia.

Let e_a be orthonormal eigenvectors of K with eigenvalues λ_a, and put v_a = S e_a. Then

D v_a = S K S⁻¹ S e_a = λ_a v_a.

The n columns v_a are linearly independent because S is invertible. They also satisfy

v_aᵀ M⁻¹ v_b = e_aᵀ S S⁻² S e_b = δ_ab.

They are orthogonal in the metric M⁻¹, and in general not in the ordinary one. ∎

The two relations do different work. Similarity preserves eigenvalues and connects D with K. Congruence preserves the counts of signs and connects K with H. The eigenvalues of D and H are thus different in general. Their products are related by

det D = det M · det H,

with det M > 0. The determinant alone reveals whether the number of negative eigenvalues is even or odd when none is zero. The theorem gives the number itself.

**Physical meaning**

Since the eigenvectors form a basis, each small deviation of wavevector q is a sum of independent modes. Insert u = v_a cos(qz) exp(σt) into the linear diffusion equation. The second derivative gives −q², and therefore

σ = −λ_a q².

A negative eigenvalue means exponential growth. Because the λ_a are real, no mode oscillates in time. Because D is diagonalizable, no factor t multiplies an exponential. At each q ≠ 0 there are as many growing modes as H has negative eigenvalues.

The sign has a direct energetic reading. A deviation εv_a cos(qz) changes the mean free energy per atom. The linear term averages to zero, and the mean of cos² is one half, so to second order

Δg = (ε²/4) v_aᵀHv_a.

From D v_a = λ_a v_a and H = M⁻¹D it follows that

v_aᵀHv_a = λ_a v_aᵀM⁻¹v_a = λ_a,

with the normalization found above. A mode grows if its growth lowers the free energy and decays if its growth would raise it. Together with H, the mobility determines the composition directions of the modes and their speeds, but it does not change the number of growing directions.

The null spaces of D and H coincide as well: MHv = 0 implies Hv = 0, because M is invertible. The spinodal, where the smallest eigenvalue of H passes through zero, is therefore the place where the smallest eigenvalue of D passes through zero, whatever the positive-definite mobility.

**Choice of variables**

Let new variables be x′ = Ax + b with constant, invertible A. Fluxes transform as J′ = AJ. By the chain rule the columns of derivatives satisfy ∂g = Aᵀ∂′g, and hence

M′ = A M Aᵀ, H′ = (A⁻¹)ᵀ H A⁻¹.

The product is

D′ = A M Aᵀ (A⁻¹)ᵀ H A⁻¹ = A D A⁻¹.

The eigenvalues of D do not depend on the variables. Those of H do, but by Lemma 3 their signs do not. Elimination of another component is a change of this kind, since any n of the n + 1 deviations determine the remaining one. The number of negative eigenvalues is thus a property of the mixture and not of the bookkeeping.

## II. Limits of the theorem and a ternary alloy

**Symbols and results used here**

The fractions x_1, …, x_n are independent, and x_0 belongs to the eliminated component. H is the Hessian of the free energy per atom, M = PLPᵀ is the mobility with P_jk = δ_jk − x_j, and D = MH is the diffusivity matrix. In the simplest model L is diagonal, with L_kk = x_k D*_k/kT. For symmetric positive-definite M, D has real eigenvalues λ and the same inertia (n₋, n₀, n₊) as H. A wave of wavevector q grows at the rate −λq². Sylvester's law states that A and CᵀAC have equal inertia for invertible C.

**Remark 1: semidefinite mobility**

If M is positive semidefinite but singular, S = M^{1/2} still exists but is not invertible. The matrices D = S(SH) and K = (SH)S still have the same characteristic polynomial. For invertible S they are similar, and the general case follows by replacing S with S + ε in both products, keeping H fixed, and letting ε go to zero. The eigenvalues of D are therefore still real.

On a negative subspace of K, Sy cannot vanish for y ≠ 0, since then yᵀKy = (Sy)ᵀH(Sy) would be zero. S thus maps this subspace to a negative subspace of H with the same dimension, and

n₋(D) ≤ n₋(H).

Negative eigenvalues can be lost but not gained. Diagonalizability can be lost too. With M = diag(1, 0) and H having zeros on the diagonal and ones off it, H has eigenvalues ±1. The product MH has a single nonzero element, in the upper right corner. Both its eigenvalues are zero, and it has one independent eigenvector.

**Remark 2: non-symmetric mobility**

Without reciprocity, let M be real with a positive-definite symmetric part, and let H be nonsingular. D may then have complex eigenvalues, but the number with negative real part is still n₋(H).

To prove this, follow the path M_t = (1 − t)M + t·1 for 0 ≤ t ≤ 1. Its symmetric part is positive definite throughout. Suppose that M_tHu = iωu for some real ω and u ≠ 0. Put y = Hu, which is not zero. Multiplication by y* from the left gives

y*M_t y = iω y*u = iω u*Hu.

The right side is imaginary because u*Hu is real. The antisymmetric part of M_t contributes an imaginary number to the left side, and the symmetric part contributes a positive one. This is a contradiction. No eigenvalue meets the imaginary axis on the path, and at t = 1 the matrix is H itself.

The theorem was tested on 400 random products with n from 2 to 6, five for each possible inertia of H. The eigenvalues of M lay between 0.1 and 10, and the nonzero eigenvalues of H had magnitudes between 0.5 and 3. All inertias agreed. Where H was nonsingular, a random antisymmetric part was also added to M, and the count by real parts agreed in every case.

**A copper-rich Cu–Ni–Fe model**

Take nickel and iron as the independent components and copper as component 0, with fractions 0.2, 0.2 and 0.6 at 900 K, where kT = 77.56 meV. The free energy is that of a regular solution,

g = kT Σ_k x_k ln x_k + Σ_{k<l} w_kl x_k x_l.

Differentiation with x_0 = 1 − Σ_i x_i gives, with w_kk = 0,

g_i = kT(ln x_i − ln x_0) + Σ_k (w_ik − w_0k) x_k.

A second differentiation gives

H_ij = kT(δ_ij/x_i + 1/x_0) + w_ij − w_i0 − w_j0.

The rough interaction energies are −50 meV for Ni–Fe, 50 meV for Ni–Cu and 300 meV for Fe–Cu. Hence, in meV,

H_NiNi = 77.56(5 + 1.667) − 100 = 417,

H_FeFe = 77.56(5 + 1.667) − 600 = −83,

H_NiFe = 77.56 × 1.667 − 50 − 50 − 300 = −271.

The eigenvalues are 167 ± √(250² + 271²), or −202 and 536 meV. One is negative.

For tracer diffusivities of 2, 10 and 20 nm²/s for Ni, Fe and Cu, the diagonal of kT·L is 0.4, 2 and 12 nm²/s. The product PLPᵀ gives, in nm²/s,

kT M_NiNi = 0.8² × 0.4 + 0.2² × 2 + 0.2² × 12 = 0.816,

kT M_FeFe = 0.2² × 0.4 + 0.8² × 2 + 0.2² × 12 = 1.776,

kT M_NiFe = −0.16 × 0.4 − 0.16 × 2 + 0.04 × 12 = 0.096.

The entries of H/kT are 5.377, −3.491 and −1.070 for NiNi, NiFe and FeFe. Multiplication yields, in nm²/s,

D_NiNi = 0.816 × 5.377 − 0.096 × 3.491 = 4.053,

D_NiFe = −0.816 × 3.491 − 0.096 × 1.070 = −2.951,

D_FeNi = 0.096 × 5.377 − 1.776 × 3.491 = −5.684,

D_FeFe = −0.096 × 3.491 − 1.776 × 1.070 = −2.235.

The eigenvalues are

λ = 0.909 ± √(3.144² + 2.951 × 5.684) = −4.25 and 6.07 nm²/s.

Again one is negative; it equals −4.25 × 10⁻¹⁴ cm²/s. Its eigenvector has an Fe/Ni amplitude ratio of 2.8, so iron and nickel gather together where copper is depleted. A wave of 10 nm has q = 0.628 nm⁻¹ and grows by a factor e in 1/(q²|λ|) = 0.6 s.

As an independent test, the growth matrix was computed from the nonlinear fluxes of a 10 nm wave of amplitude 10⁻⁴, with chemical potentials obtained by differentiating the total free energy. It differed from −q²D by 4 × 10⁻⁸ of the largest element.

Eliminating nickel gives Hessian eigenvalues of −79 and 1371 meV; eliminating iron gives −118 and 911 meV. The signs persist, and the eigenvalues of D do not change.

**The spinodal and the diagonal elements**

With θ = kT in meV, det H = 0 reads

(20θ/3 − 100)(20θ/3 − 600) = (5θ/3 − 400)².

Expansion and division by 125/3 give θ² − 80θ − 2400 = 0. The positive root is θ = 40 + √4000 = 103.2 meV, or 1198 K.

At 1150 K, with the tracer diffusivities held at their 900 K values, the diagonal elements of D are 4.39 and 0.86 nm²/s. Its eigenvalues are −0.54 and 5.78 nm²/s. Positive diagonal elements therefore do not show that the alloy is stable; the off-diagonal coupling matters.

**Immobile components and a second instability**

All cases in this section assume vacancies in equilibrium. At 900 K, freezing nickel alone leaves M positive definite, and λ = −4.14 and 4.16 nm²/s. Slowing iron and copper by a factor of 1000, with nickel unchanged, gives −0.0048 and 1.81 nm²/s. The instability survives but is slow.

If iron and copper stop completely, M = L_NiNi ppᵀ with p = (0.8, −0.2)ᵀ, and the eigenvalues are zero and L_NiNi pᵀHp = 1.81 nm²/s. The negative eigenvalue is gone. Had copper alone been mobile, p would be (−0.2, −0.2)ᵀ and pᵀHp = 0.04(417 − 83 − 2 × 271) meV, which is negative. For a singular mobility the outcome depends on which component moves.

Two negative eigenvalues occur in a model with equal fractions and equal repulsions w = 300 meV at the same temperature and tracer diffusivities. There H equals (3kT − w) times a matrix with 2 on the diagonal and 1 off it. That matrix has eigenvalues 1 and 3, so those of H are −67 and −202 meV. The eigenvalues of D are −1.58 and −4.59 nm²/s.

**What the local, unstrained model leaves out**

The rate −λq² grows without limit at short wavelengths because g depends on the local composition alone. In a nearest-neighbour model of a face-centred cubic alloy, each atom interacts with the mean composition of its 12 neighbours. For a wave along [100], four neighbours lie in the same layer and four in each adjacent layer, at distance a/2. Averaging the cosine over them multiplies the interaction part of H by

s(q) = [4 + 8 cos(qa/2)]/12.

This H(q) is symmetric, so the theorem applies at each q. With a = 0.36 nm the negative eigenvalue vanishes at a wavelength of 1.27 nm. Growth is fastest at about 1.8 nm, where it is more than ten times quicker than at 10 nm; the 10 nm wave is an example and not the dominant one. At 10 nm, with M unchanged, the lowest eigenvalue of D is −4.18 nm²/s, 2% smaller in magnitude than in the local model.

Coherent layers also store elastic energy, which depends on their orientation; here they are normal to [100]. Let ε be the strain in the plane of the layers and e the strain normal to it. The energy density is

C₁₁(2ε² + e²)/2 + C₁₂(ε² + 2εe).

Its minimum over e lies at e = −2C₁₂ε/C₁₁, and equals Yε² with

Y = (C₁₁ + 2C₁₂)(C₁₁ − C₁₂)/C₁₁.

If the misfit per unit fraction is η, then ε² = (ηᵀu)², and H gains the term 2Y(a³/4)ηηᵀ. Rough values of C₁₁ = 170 GPa, C₁₂ = 120 GPa and η = (−0.025, −0.010) give Y = 121 GPa and a largest element of 11 meV. The spinodal falls by 9 K to 1189 K, and λ becomes −4.14 nm²/s.

Correlated vacancy jumps add off-diagonal elements to L. With c_k = x_kD*_k and the correlation factor f = 0.7815, Manning's form for a random alloy adds [(1 − f)/f] c_kc_l/(kT Σc). This is positive semidefinite, so M remains positive definite. The eigenvalue becomes −4.48 nm²/s, 5% larger in magnitude.

Vacancy equilibrium is a stronger assumption. If there are no vacancy sources within a wavelength, a vacancy potential builds up until the atomic fluxes cancel. Its gradient is then Σ_k c_k ∂μ_k/∂z / Σc, and

kT M_ij = c_iδ_ij − c_ic_j/Σc.

With v_0 = 0 and v̄ = Σ_k c_kv_k/Σc, kT vᵀMv = Σ_k c_k(v_k − v̄)². If all c_k are positive, it vanishes only if all v_k equal v_0 = 0, so the count is again unchanged. Here c = (0.4, 2, 12) nm²/s gives 0.389, −0.056 and 1.722 nm²/s for the NiNi, NiFe and FeFe elements. The product with H/kT has trace 0.64 nm²/s and determinant −11.96 nm⁴/s². Its negative eigenvalue is −3.15 nm²/s, a quarter smaller in magnitude, and the growth time rises to 0.8 s.

This is the limit that applies to a 10 nm wave in a real crystal. Dislocations of density ρ relax the vacancy excess at a rate of order ρ times the vacancy diffusivity, while the wave redistributes vacancies at q² times the same diffusivity. Equilibrium therefore requires ρ ≫ q² ≈ 4 × 10¹⁷ m⁻². For ρ up to 10¹⁶ m⁻² the eigenvalue stays within about 1% of −3.15 nm²/s. In this limit the lattice does not move, and two earlier results change. Manning's term is proportional to c_kc_l and is cancelled by the vacancy potential, so M keeps the form just given. An immobile component now has a zero row in M. With nickel frozen only kT M_FeFe = 2 − 4/14 = 1.714 nm²/s remains, and the eigenvalues are −1.83 nm²/s and zero. With a single mobile component M vanishes.

**The model beside the real alloy**

Copper-rich Cu–Ni–Fe alloys do decompose spinodally, but the parameters here are rough. The regular solution omits short-range order, magnetic contributions and the composition dependence of the interactions. Reducing all interactions by 20% and including strain lowers the model spinodal to 950 K and changes λ at 900 K to −0.71 nm²/s, a sixfold reduction. Among the corrections to the local, unstrained model estimated here, this is the largest. The instability at 900 K survives it, but a reduction of 25% would remove it, so with such rough parameters the model alone does not fix the sign at 900 K. The error may equally lie in the other direction: raising all interactions by 20%, again with strain, gives −7.6 nm²/s. The growth time is at best an order-of-magnitude estimate. The tracer diffusivities add their own uncertainty: a common factor in all three multiplies D, while unequal errors also change the directions of the modes. By the theorem, neither changes the number of negative eigenvalues as long as all three diffusivities are positive.

Numbers as computed

```
Random matrices, sizes 2 to 6, inertia matched: 400
Fractions Ni, Fe, Cu: 0.2, 0.2, 0.6 
Interactions NiFe, NiCu, FeCu: -50, 50, 300 meV
Tracer diffusivities Ni, Fe, Cu: 2, 10, 20 nm^2/s
Temperature: 900 K
kT: 77.56 meV
H rows (Ni, Fe): 417, -270.7, -270.7, -82.96 meV
Eigenvalues of H: -201.5, 535.6 meV
kT*M rows: 0.816, 0.096, 0.096, 1.776 nm^2/s
Eigenvalues of kT*M: 0.8065, 1.786 nm^2/s
D rows: 4.053, -2.951, -5.684, -2.235 nm^2/s
Eigenvalues of D: -4.254, 6.072 nm^2/s
Lowest eigenvalue of D: -4.254e-14 cm^2/s
Inertia (neg, zero, pos) of H and D: (1, 0, 1) (1, 0, 1)
Unstable eigenvector, Fe/Ni amplitude ratio: 2.815 
Relative error of D against nonlinear fluxes: 3.7e-08 
Eigenvalues of H with Ni eliminated: -78.68, 1371 meV
Eigenvalues of H with Fe eliminated: -118.4, 911 meV
Eigenvalues of H with Cu eliminated: -201.5, 535.6 meV
Wavelength: 10 nm
Growth time 1/(k^2 |D_low|): 0.595 s
Spinodal temperature: 1198 K
Temperature near spinodal: 1150 K
H rows there: 560.7, -234.8, -234.8, 60.66 meV
D rows there (900 K tracer values): 4.389, -1.875, -3.665, 0.8597 nm^2/s
Eigenvalues of D there: -0.5358, 5.785 nm^2/s
Only Ni frozen: eigenvalues of D: -4.144, 4.156 nm^2/s
Slowing factor of Fe and Cu: 0.001 
Fe and Cu slowed: eigenvalues of D: -0.004764, 1.811 nm^2/s
Fe and Cu frozen: inertia of D: (0, 1, 1)
Fe and Cu frozen: nonzero eigenvalue of D: 1.806 nm^2/s
Equal-repulsion model: interaction: 300 meV
Equal-repulsion model: eigenvalues of H: -202, -67.33 meV
Equal-repulsion model: eigenvalues of D: -4.594, -1.58 nm^2/s
Lattice parameter: 0.36 nm
Nonlocal energy: critical wavelength: 1.27 nm
Nonlocal energy: lowest D at 10 nm: -4.181 nm^2/s
Elastic constants C11, C12: 170, 120 GPa
Elastic modulus Y: 120.6 GPa
Misfit per fraction Ni, Fe: -0.025, -0.01 
Strain term in H, rows: 11, 4.39, 4.39, 1.76 meV
Strain: lowest D: -4.135 nm^2/s
Strain: spinodal temperature: 1189 K
Fcc correlation factor: 0.7815 
Vacancy wind: lowest D: -4.481 nm^2/s
Interactions -20% and strain: spinodal: 949.8 K
Interactions -20% and strain: lowest D: -0.7098 nm^2/s
```
